\section*{Zero-bias anomaly of a diffusive conductor}

\textbf{Result.} Let $E$ be the energy measured from the Fermi level, $\nu$ the density of states per volume without interaction, summed over both spins, and $D$ the diffusion constant. The conductivity is $\sigma=e^2\nu D$. Screened exchange changes the tunnelling density of states by $\delta\nu(E)$. In a three-dimensional conductor
\begin{equation}
\frac{\delta\nu(E)-\delta\nu(0)}{\nu}=\frac{|E|^{1/2}}{2\sqrt2\,\pi^2\,\nu(\hbar D)^{3/2}},\qquad |E|\ll\frac{\hbar\sigma}{\varepsilon_0\varepsilon_r}. \tag{1}
\end{equation}
In a film with sheet resistance $R_\square=1/(e^2\nu_2D)$, where $\nu_2$ is the density of states per area, elastic time $\tau$ and inverse screening length $\kappa_2=e^2\nu_2/(2\varepsilon_0\varepsilon_r)$,
\begin{equation}
\frac{\delta\nu_2(E)}{\nu_2}=-\frac{e^2R_\square}{8\pi^2\hbar}\,\ln\frac{\hbar}{|E|\tau}\,\ln\frac{\hbar\tau(D\kappa_2^2)^2}{|E|}+C. \tag{2}
\end{equation}
With a metal electrode parallel to the film at distance $d$,
\begin{equation}
\frac{\delta\nu_2(E)}{\nu_2}=-\frac{e^2R_\square}{4\pi^2\hbar}\,\ln(1+2\kappa_2d)\,\ln\frac{\hbar}{|E|\tau}+C'. \tag{3}
\end{equation}
$C$ and $C'$ do not depend on $E$. For $2\kappa_2d\gg1$ the first logarithm in (3) becomes $\ln(2\kappa_2d)$.

\textbf{Premises.} The temperature is zero, $|E|\ll\hbar/\tau$, and $\nu$ is constant near the Fermi level. The carriers form one spin-degenerate band and diffuse. The correction is taken to first order in the screened exchange interaction; Hartree and Cooper-channel terms are left out. SI units are used, $U$ denotes an interaction energy in Fourier space, and
\begin{equation*}
a=\hbar D,\qquad x=aq^2 .
\end{equation*}
The letter $w>0$ denotes an imaginary frequency multiplied by $\hbar$. A retarded function at real energy $E$ follows from the replacement $w\to-iE$.

\subsection*{Problem 1. Matrix elements between diffusing states}

Let $|\alpha\rangle$ be the eigenstates of one carrier in the disorder potential, with energies $\xi_\alpha$. Show that, after averaging over disorder,
\begin{equation}
\sum_\beta|\langle\beta|e^{i\mathbf q\cdot\mathbf r}|\alpha\rangle|^2\,\delta(\epsilon-\xi_\beta+\xi_\alpha)=\frac1\pi\,\frac{x}{x^2+\epsilon^2}. \tag{4}
\end{equation}

\textbf{Solution.} Write the delta function as a time integral. The left side becomes
\begin{equation*}
\frac1{2\pi\hbar}\int_{-\infty}^{\infty}dt\,e^{i\epsilon t/\hbar}\,\langle\alpha|e^{-i\mathbf q\cdot\mathbf r(0)}e^{i\mathbf q\cdot\mathbf r(-t)}|\alpha\rangle ,
\end{equation*}
where $\mathbf r(t)$ is the position operator in the Heisenberg picture. For classical diffusion the averaged correlator is the Fourier transform of the spreading Gaussian, $e^{-Dq^2|t|}$. The two halves of the time axis add to
\begin{equation*}
\frac1{\pi\hbar}\int_0^\infty dt\,e^{-Dq^2t}\cos\frac{\epsilon t}{\hbar}=\frac1\pi\,\frac{x}{x^2+\epsilon^2}.
\end{equation*}
The integral of this Lorentzian over $\epsilon$ is 1, as completeness of the states $|\beta\rangle$ requires. The operator $e^{i\mathbf q\cdot\mathbf r}$ leaves the spin unchanged, so the sum contains states of one spin.

\subsection*{Problem 2. The screened interaction}

Show that in three dimensions, with $\kappa^2=e^2\nu/(\varepsilon_0\varepsilon_r)$ and $W=\hbar D\kappa^2=\hbar\sigma/(\varepsilon_0\varepsilon_r)$,
\begin{equation}
U(q,w)=\frac{x+w}{\nu x}\;\frac{1}{1+(x+w)/W}. \tag{5}
\end{equation}

\textbf{Solution.} A potential energy $\phi$ drives the particle current $-D\nabla n-\nu D\nabla\phi$, where $n$ is the density change. This current vanishes for the static response $n=-\nu\phi$. Continuity gives, for a time dependence $e^{-i\Omega t}$,
\begin{equation*}
(-i\Omega+Dq^2)\,n=-\nu Dq^2\phi .
\end{equation*}
With $-i\hbar\Omega\to w$ the response is $n=-\nu\phi\,x/(x+w)$. The density change adds the potential $U_0n$, so the total potential of a unit charge-carrier density obeys $U=U_0-U_0\,\nu\,\frac{x}{x+w}\,U$. Hence
\begin{equation}
U=\left[\frac1{U_0}+\frac{\nu x}{x+w}\right]^{-1}. \tag{6}
\end{equation}
The bare interaction $U_0=e^2/(\varepsilon_0\varepsilon_rq^2)$ gives $1/U_0=\nu q^2/\kappa^2=\nu x/W$. Taking out the factor $\nu x/(x+w)$ gives (5). For $x+w\ll W$ the charge $e$ drops out, and $U=(x+w)/(\nu x)$.

\subsection*{Problem 3. First-order change of the density of states}

Show that in $m$ dimensions
\begin{equation}
\frac{\delta\nu(E)}{\nu}=-\frac1\pi\,\mathrm{Re}\int_{-iE}^{\infty}dw\,K(w),\qquad K(w)=\int\!\frac{d^mq}{(2\pi)^m}\,\frac{U(q,w)}{(x+w)^2}. \tag{7}
\end{equation}

\textbf{Solution.} At imaginary energy $i\epsilon$ the free propagator is $G_\alpha(i\epsilon)=1/(i\epsilon-\xi_\alpha)$. The exchange self-energy is
\begin{equation*}
\Sigma_\alpha(i\epsilon)=-\int_{-\infty}^{\infty}\frac{dw}{2\pi}\int\!\frac{d^mq}{(2\pi)^m}\,U(q,|w|)\sum_\beta|\langle\beta|e^{i\mathbf q\cdot\mathbf r}|\alpha\rangle|^2\,G_\beta(i\epsilon+iw).
\end{equation*}
Put $\epsilon'=\epsilon+w$. By (4) the sum over $\beta$ is the convolution of a Lorentzian with $1/(i\epsilon'-\xi')$. Closing the contour on the side without the pole of the propagator gives
\begin{equation*}
\int d\xi'\,\frac1\pi\,\frac{x}{x^2+(\xi-\xi')^2}\,\frac1{i\epsilon'-\xi'}=\frac1{i\epsilon'+ix\,\mathrm{sgn}\,\epsilon'-\xi}.
\end{equation*}
The first-order change of the propagator is $G_\alpha^2\Sigma_\alpha$. Summed over $\alpha$ it needs the integral over $\xi$ of the last expression times $1/(i\epsilon-\xi)^2$. Take $\epsilon>0$. For $\epsilon'>0$ all poles lie in the upper half-plane and the integral is zero. For $\epsilon'<0$, where $w=-|w|$, the residue at $\xi=i(\epsilon'-x)$ gives
\begin{equation*}
\int d\xi\,\frac1{(i\epsilon-\xi)^2}\,\frac1{i(\epsilon'-x)-\xi}=-\frac{2\pi i}{(x+|w|)^2}.
\end{equation*}
The range $w<-\epsilon$ remains, and after $w\to-w$
\begin{equation*}
\int d\xi\,G^2\Sigma=i\int_\epsilon^\infty dw\,K(w).
\end{equation*}
The relative change of the density of states is $-1/\pi$ times the imaginary part of this quantity at $i\epsilon\to E+i0$, that is $\epsilon\to-iE$. This is (7). Since $K(w^*)=K(w)^*$, the result is even in $E$.

\subsection*{Problem 4. The momentum integral in three dimensions}

Show that
\begin{equation}
K(w)=\frac1{4\pi\nu a^{3/2}}\left[\frac1{\sqrt w}-\frac1{\sqrt{w+W}}\right]. \tag{8}
\end{equation}

\textbf{Solution.} Equation (5) and partial fractions give
\begin{equation*}
\frac{U}{(x+w)^2}=\frac{W}{\nu x(x+w)(x+w+W)}=\frac1{\nu x}\left[\frac1{x+w}-\frac1{x+w+W}\right].
\end{equation*}
The measure is $q^2dq/(2\pi^2)$, and its $q^2$ cancels against $x=aq^2$. What remains is
\begin{equation*}
K=\frac1{2\pi^2\nu a}\int_0^\infty dq\left[\frac1{aq^2+w}-\frac1{aq^2+w+W}\right].
\end{equation*}
With $\int_0^\infty dq/(aq^2+w)=\pi/(2\sqrt{aw})$ this is (8).

\subsection*{Problem 5. The square-root law}

Derive (1), and bound its error at finite $|E|/W$.

\textbf{Solution.} Subtract (7) at $E=0$ from (7) at $E$:
\begin{equation*}
\frac{\delta\nu(E)-\delta\nu(0)}{\nu}=\frac1\pi\,\mathrm{Re}\int_0^{-iE}dw\,K(w).
\end{equation*}
The path can be taken along the imaginary axis, so the difference needs $K$ at $|w|\le|E|$. A real constant added to $K$ contributes $\mathrm{Re}(-iE\cdot\mathrm{const})=0$. Inserting (8) gives
\begin{equation}
\frac{\delta\nu(E)-\delta\nu(0)}{\nu}=\frac1{2\pi^2\nu a^{3/2}}\left[\sqrt{\frac{|E|}2}-\mathrm{Re}\sqrt{W-iE}+\sqrt W\right], \tag{9}
\end{equation}
because $\mathrm{Re}\sqrt{-iE}=\sqrt{|E|/2}$. For $|E|\ll W$ the last two terms cancel to leading order, and (1) follows.

For the error, use
\begin{equation*}
\left(\mathrm{Re}\sqrt{W-iE}\right)^2=\frac{\sqrt{W^2+E^2}+W}2\le W+\frac{E^2}{4W}.
\end{equation*}
Hence $\mathrm{Re}\sqrt{W-iE}-\sqrt W\le E^2/(8W^{3/2})$. Equation (1) therefore exceeds (9) by at most the fraction $\frac{\sqrt2}{8}(|E|/W)^{3/2}$ of its own value.

If the diffusion form is assumed at every $q$ and $w$, the integral (7) also converges at $E=0$:
\begin{equation}
\frac{\delta\nu(0)}{\nu}=-\frac{\sqrt W}{2\pi^2\nu a^{3/2}}. \tag{10}
\end{equation}
The density of states thus has a cusp-shaped minimum at the Fermi level.

\subsection*{Problem 6. Films, with and without an electrode}

Derive (2) for $W_2=\hbar D\kappa_2^2\gg\hbar/\tau$ and (3) for $|E|\ll\hbar D/d^2$. The film is thin compared with $\sqrt{\hbar D/|E|}$ and is embedded in a medium of permittivity $\varepsilon_r$.

\textbf{Solution.} In two dimensions $U_0=e^2/(2\varepsilon_0\varepsilon_rq)=\kappa_2/(\nu_2q)$, and the measure is $d^2q/(2\pi)^2=dx/(4\pi a)$. Put $x=wu^2$ and $s=\sqrt{w/W_2}$. Equations (6) and (7) give
\begin{equation*}
K(w)=\frac{J(s)}{4\pi\nu_2a\,w},\qquad J(s)=2\int_0^\infty\frac{du}{(1+u^2)\,[u+s(1+u^2)]}.
\end{equation*}
Replacing $s(1+u^2)$ by $s$ changes $J$ by at most $\pi|s|$ in magnitude. The remaining integral is elementary:
\begin{equation*}
\int_0^\infty\frac{du}{(1+u^2)(u+s)}=\frac{\ln(1/s)+\pi s/2}{1+s^2}.
\end{equation*}
For small $s$ therefore $J=2\ln(1/s)=\ln(W_2/w)$. Split the $w$ integral at $\hbar/\tau$; the part above is independent of $E$. The part below is
\begin{equation*}
\mathrm{Re}\int_{-iE}^{\hbar/\tau}\frac{dw}{w}\ln\frac{W_2}w=\frac12\left[\ln^2\frac{W_2}{|E|}-\frac{\pi^2}4-\ln^2\frac{W_2\tau}{\hbar}\right].
\end{equation*}
The difference of squares factors into $\ln\frac{\hbar}{|E|\tau}\,\ln\frac{W_2^2\tau}{\hbar|E|}$. The prefactor is $-1/(8\pi^2\nu_2a)$, and $1/(\nu_2a)=e^2R_\square/\hbar$. With $-\pi^2/4$ moved into $C$ this is (2).

The image charge in the electrode multiplies $U_0$ by $1-e^{-2qd}$. For $qd\ll1$ the bare interaction becomes the constant $2\kappa_2d/\nu_2$. With $b=1/(2\kappa_2d)$ and $x=wy$,
\begin{equation*}
K(w)=\frac1{4\pi\nu_2a\,w}\int_0^\infty\frac{dy}{(y+1)[(1+b)y+b]}=\frac{\ln(1+2\kappa_2d)}{4\pi\nu_2a\,w}.
\end{equation*}
The integral converges at $y$ of order one, so $qd\ll1$ holds when $|w|\ll\hbar D/d^2$. The integral of $dw/w$ from $-iE$ to a fixed upper limit has the real part $-\ln|E|$ plus a constant. Choosing $\hbar/\tau$ as reference energy gives (3).

\subsection*{Problem 7. Boron-doped silicon on the metallic side of the transition}

A bulk Si:B crystal is modelled as a diffusive metal with the assumed density of states $\nu=$ 0.3 eV$^{-1}$\,nm$^{-3}$. Near the metal-insulator transition its conductivity is assumed to be 200 S/cm; a second crystal farther into the metallic side has the assumed conductivity 800 S/cm and the same $\nu$. The static dielectric constant of silicon is 11.7 (300 K; compiled value, Ioffe Institute) and is assumed to hold at zero temperature. A tunnel contact joins the crystal to an electrode with constant density of states. The barrier transmission is assumed constant, the contact is assumed to probe the bulk density of states, and screening by the electrode is left out. Find the change of the differential conductance $G$ with bias $V$.

\textbf{Solution.} At zero temperature the current is proportional to $\int_0^{eV}[\nu+\delta\nu(E)]\,dE$. Let $G_b$ be the conductance without interaction. Differentiation and (1) give
\begin{equation}
\frac{G(V)-G(0)}{G_b}=\frac{|eV|^{1/2}}{2\sqrt2\,\pi^2\,\nu(\hbar D)^{3/2}}. \tag{11}
\end{equation}
The relation $D=\sigma/(e^2\nu)$ yields 4.16 cm$^2$/s for the crystal near the transition and 16.6 cm$^2$/s for the other. The relative rise of the conductance is then as follows.

\begin{center}
\begin{tabular}{ccc}
$|eV|$ (meV) & $\sigma=$ 200 S/cm & $\sigma=$ 800 S/cm\\
\hline
0.1 & 0.833 \% & 0.104 \%\\
0.4 & 1.67 \% & 0.208 \%\\
1.6 & 3.33 \% & 0.417 \%
\end{tabular}
\end{center}

Each step down the table multiplies the energy by four and the rise by two. At fixed $\nu$ the rise scales as $\sigma^{-3/2}$, so the fourfold smaller conductivity makes it eight times larger. In this model the anomaly therefore grows as the transition is approached from the metallic side.

Two conditions of the derivation can be evaluated. The screening energy near the transition is $W=$ 127 meV. At the largest bias of the table, (9) lies below (1) by the fraction 0.0250 \%. The length $\sqrt{\hbar D/|eV|}$ at the smallest bias is 52.3 nm, and the three-dimensional formula requires crystal dimensions much larger than this.

With the diffusion form assumed at every $q$ and $w$, (10) gives $\delta\nu(0)/\nu=$ −0.420 near the transition and −0.105 for the second crystal. The magnitude of this first-order correction also increases towards the transition, as $\sigma^{-1}$ at fixed $\nu$ and $\varepsilon_r$. The tabulated rises are first-order results of the model, with higher orders left out by premise.